# Atomic Charge Gaps of t2g Shells from the Kanamori Interaction: a program that tests the result

```python
"""Atomic charge gaps of a degenerate t2g shell with the Kanamori interaction.

Result under test, for J > 0 and U' = U - 2J:
  H = (U-3J) N(N-1)/2 + (5/2) J N - 2J S^2 - (J/2) L^2
  gap(N) = E(N+1) + E(N-1) - 2E(N) = U-3J for N=1,2,4,5 and U+2J for N=3.
U: repulsion in one orbital; U': between orbitals; J: Hund exchange;
N: electron number; S: total spin; L: effective t2g orbital momentum;
E(N): lowest energy with N electrons. Energies are in eV.
The matrices are built from fermion operators and diagonalized.
"""
from functools import reduce
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy import constants as const
from pyscf import gto


class Shell:
    """Fock space of a shell; spin-orbital index = 2*orbital + spin."""

    def __init__(self, norb):
        self.norb = norb
        n = 2 * norb
        one = sp.identity(2, format="csr")
        sign = sp.csr_matrix(np.diag([1.0, -1.0]))
        lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
        self.c = [reduce(lambda a, b: sp.kron(a, b, format="csr"),
                         [sign] * i + [lower] + [one] * (n - i - 1))
                  for i in range(n)]
        self.cd = [a.T.tocsr() for a in self.c]
        occ = [(self.cd[i] @ self.c[i]).diagonal() for i in range(n)]
        self.number = np.rint(sum(occ)).astype(int)
        self.twice_sz = np.rint(sum(occ[0::2]) - sum(occ[1::2])).astype(int)
        self.E = [[self.cd[2*a] @ self.c[2*b] + self.cd[2*a+1] @ self.c[2*b+1]
                   for b in range(norb)] for a in range(norb)]

    def zero(self):
        return sp.csr_matrix((4 ** self.norb, 4 ** self.norb))

    def orbital_operator(self, h):
        out = self.zero()
        for a, b in np.argwhere(np.abs(h) > 1e-12):
            out = out + h[a, b] * self.E[a][b]
        return out

    def coulomb(self, V):
        """Half the sum of (ab|cd) times normal-ordered operators."""
        out = self.zero()
        for a in range(self.norb):
            for b in range(self.norb):
                inner = self.orbital_operator(V[a, b])
                out = out + 0.5 * self.E[a][b] @ inner
        contracted = np.einsum("abbd->ad", V)
        return out - 0.5 * self.orbital_operator(contracted)

    def levels(self, H, N):
        idx = np.where(self.number == N)[0]
        return np.linalg.eigvalsh(H[idx][:, idx].toarray())

    def ground(self, H, N):
        return self.levels(H, N)[0]

    def gap(self, H, N):
        return self.ground(H, N+1) + self.ground(H, N-1) - 2*self.ground(H, N)


t2g = Shell(3)


def kanamori(U, Up, J, transverse=1.0):
    """Kanamori terms; transverse=0 drops spin flip and pair hopping."""
    c, cd = t2g.c, t2g.cd
    n = [cd[i] @ c[i] for i in range(6)]
    H = t2g.zero()
    for m in range(3):
        H = H + U * n[2*m] @ n[2*m+1]
        for k in range(3):
            if k == m:
                continue
            H = H + Up * n[2*m] @ n[2*k+1]
            if m < k:
                H = H + (Up-J) * (n[2*m] @ n[2*k] + n[2*m+1] @ n[2*k+1])
            flip = cd[2*m] @ c[2*m+1] @ cd[2*k+1] @ c[2*k]
            pair = cd[2*m] @ cd[2*m+1] @ c[2*k+1] @ c[2*k]
            H = H + transverse * J * (pair - flip)
    return H


def size(A):
    return np.abs(A.toarray()).max()


# Angular momentum: effective t2g operators and the projected d-shell ones.
eps = np.array([[[float(sy.LeviCivita(i, j, k)) for k in range(3)]
                 for j in range(3)] for i in range(3)])
l_eff = -1j * eps
r = sy.symbols("x y z")
shapes = [r[1]*r[2], r[0]*r[2], r[0]*r[1]]
l_true = np.zeros((3, 3, 3), complex)
for q in range(3):
    u, v = (q+1) % 3, (q+2) % 3
    for b in range(3):
        image = sy.expand(-sy.I*(r[u]*sy.diff(shapes[b], r[v])
                                 - r[v]*sy.diff(shapes[b], r[u])))
        for a in range(3):
            l_true[q, a, b] = complex(
                sy.Poly(image, *r).coeff_monomial(shapes[a]))
assert np.allclose(l_true, -l_eff)

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = [t2g.orbital_operator(l_eff[q]) for q in range(3)]
S = []
for q in range(3):
    op = t2g.zero()
    for m in range(3):
        for s in range(2):
            for t in range(2):
                op = op + 0.5*pauli[q, s, t] * t2g.cd[2*m+s] @ t2g.c[2*m+t]
    S.append(op)
L2, S2 = sum(a @ a for a in L), sum(a @ a for a in S)
Nop = sp.diags(t2g.number.astype(float)).tocsr()
ident = sp.identity(64, format="csr")

# The two operator identities used in the derivation.
EE = sum((t2g.E[a][b] @ t2g.E[a][b] for a in range(3) for b in range(3)),
         t2g.zero())
EX = sum((t2g.E[a][b] @ t2g.E[b][a] for a in range(3) for b in range(3)),
         t2g.zero())
assert size(L2 - (EX - EE)) < 1e-10
assert size(EX - (5*Nop - 0.5*Nop @ Nop - 2*S2)) < 1e-10

# Coulomb integrals of an actual d shell (one Gaussian radial function).
mol = gto.M(atom="Ru 0 0 0", basis={"Ru": [[2, [1.0, 1.0]]]}, verbose=0)
G = mol.intor("int2e").reshape(5, 5, 5, 5)
order = [1, 3, 0, 2, 4]          # yz, xz, xy, then the two eg orbitals
G = G[np.ix_(order, order, order, order)]
UG, UpG, JG = G[0, 0, 0, 0], G[0, 0, 1, 1], G[0, 1, 0, 1]
d3 = np.eye(3)


def isotropic(Up, J):
    return (Up*np.einsum("ab,cd->abcd", d3, d3)
            + J*(np.einsum("ac,bd->abcd", d3, d3)
                 + np.einsum("ad,bc->abcd", d3, d3)))


assert abs(UpG - (UG - 2*JG)) < 1e-10
assert np.allclose(G[:3, :3, :3, :3], isotropic(UpG, JG), atol=1e-10)

# Operator identity, multiplets and gaps, including a case with U < 3J.
for U, J in [(2.5, 0.4), (1.0, 0.5), (4.0, 0.7)]:
    H = kanamori(U, U-2*J, J)
    closed = ((U-3*J)/2 * Nop @ (Nop-ident) + 2.5*J*Nop - 2*J*S2 - J/2*L2)
    assert size(H - closed) < 1e-10
    assert size(H - t2g.coulomb(isotropic(U-2*J, J))) < 1e-10
    assert max(size(H @ a - a @ H) for a in L + S) < 1e-10
    assert np.allclose(t2g.levels(H, 2),
                       [U-3*J]*9 + [U-J]*5 + [U+2*J])
    assert np.allclose(t2g.levels(H, 3),
                       [3*U-9*J]*4 + [3*U-6*J]*10 + [3*U-4*J]*6)
    assert np.allclose([t2g.ground(H, N) for N in range(7)],
                       [0, 0, U-3*J, 3*U-9*J, 6*U-13*J, 10*U-20*J,
                        15*U-30*J])
    Hz = kanamori(U, U-2*J, J, transverse=0.0)
    for N in range(1, 6):
        expected = U+2*J if N == 3 else U-3*J
        assert abs(t2g.gap(H, N) - expected) < 1e-10
        assert abs(t2g.gap(Hz, N) - expected) < 1e-10
    assert max(size(Hz @ a - a @ Hz) for a in S) > 0.1

# Wrong U' breaks orbital invariance; negative J changes the d2 gap.
bad = kanamori(2.5, 2.1, 0.4)
assert max(size(bad @ a - a @ bad) for a in L) > 0.1
inverted = kanamori(2.5, 3.1, -0.3)
assert abs(t2g.gap(inverted, 2) - (2.5 + 8*0.3)) < 1e-10
assert abs(t2g.gap(inverted, 3) - (2.5 - 2*0.3)) < 1e-10

# Example: rough ruthenate-like parameters.
U, J = 2.5, 0.4
split_tet, zeta, cubic, width = 0.3, 0.1, 3.5, 2.0
spacing_nm, eps_r, temperature = 0.39, 10.0, 300.0
film_nm, voltage = 100.0, 1.0
H = kanamori(U, U-2*J, J)
energy = [t2g.ground(H, N) for N in range(7)]
gaps = {N: t2g.gap(H, N) for N in (2, 3, 4)}


def ground_projector(N):
    idx = np.where(t2g.number == N)[0]
    e, v = np.linalg.eigh(H[idx][:, idx].toarray())
    full = np.zeros((64, int(np.sum(e < e[0] + 1e-8))), complex)
    full[idx] = v[:, :full.shape[1]]
    return full


# One-electron operators must connect neighbouring ground multiplets.
for N in (1, 2, 3, 4):
    low, high = ground_projector(N), ground_projector(N+1)
    weight = sum(np.sum(np.abs(high.conj().T @ (a @ low))**2)
                 for a in t2g.cd)
    assert weight > 0.1

# Tetragonal splitting: xy lowered.
Htet = H - split_tet * t2g.E[2][2]
gaps_tet = {N: t2g.gap(Htet, N) for N in gaps}
for N, shift in ((2, 0.0), (3, -split_tet), (4, split_tet)):
    assert abs(gaps_tet[N] - gaps[N] - shift) < 1e-10

# Spin-orbit coupling with the true projected orbital momentum.
Hsoc = t2g.zero()
for q in range(3):
    for a, b in np.argwhere(np.abs(l_true[q]) > 0):
        for s in range(2):
            for t in range(2):
                Hsoc = Hsoc + (zeta*l_true[q, a, b]*pauli[q, s, t]/2
                               * t2g.cd[2*a+s] @ t2g.c[2*b+t])
assert np.allclose(t2g.levels(Hsoc, 1), [-zeta/2]*4 + [zeta]*2)
gaps_soc = {N: t2g.gap(H + Hsoc, N) for N in gaps}

# Five d orbitals: actual d-shell tensor with the same t2g U and J.
dshell = Shell(5)
scale = J / JG
offset = U - scale*UG
V5 = scale*G + offset*np.einsum("ab,cd->abcd", np.eye(5), np.eye(5))
H5 = dshell.coulomb(V5)
eg_number = dshell.E[3][3] + dshell.E[4][4]
gaps_eg = {N: dshell.gap(H5 + cubic*eg_number, N) for N in gaps}
for N in gaps:
    # Residual mixing falls as J^2/splitting, below 1e-3 eV here.
    assert abs(dshell.gap(H5 + 1e4*eg_number, N) - gaps[N]) < 1e-3


def d4_is_low_spin(splitting):
    Hs = H5 + splitting*eg_number
    idx = np.where((dshell.number == 4) & (dshell.twice_sz == 4))[0]
    high = np.linalg.eigvalsh(Hs[idx][:, idx].toarray())[0]
    return dshell.ground(Hs, 4) < high - 1e-8


left, right = 0.1, 10.0
assert not d4_is_low_spin(left) and d4_is_low_spin(right)
for _ in range(25):
    middle = (left+right)/2
    if d4_is_low_spin(middle):
        right = middle
    else:
        left = middle
crossover = right
assert d4_is_low_spin(cubic)
cubic_3d, J_3d = 2.0, 0.65

attraction = const.e/(4*np.pi*const.epsilon_0*eps_r*spacing_nm*1e-9)
thermal = const.k*temperature/const.e

print(f"Input U = {U:.2f} eV, J = {J:.2f} eV, U' = {U-2*J:.2f} eV")
for N in range(7):
    print(f"Ground energy E({N}) = {energy[N]:.2f} eV")
for N in (2, 3):
    vals = np.unique(np.round(t2g.levels(H, N), 8))
    print(f"d{N} multiplet energies = "
          + ", ".join(f"{e:.2f}" for e in vals) + " eV")
for N in (2, 3, 4):
    print(f"d{N}: minus removal cost E(N)-E(N-1) = {energy[N]-energy[N-1]:.2f} eV, "
          f"addition E(N+1)-E(N) = {energy[N+1]-energy[N]:.2f} eV")
    print(f"d{N}: atomic charge gap = {gaps[N]:.2f} eV")
print(f"Gap difference d3 - d2 = {gaps[3]-gaps[2]:.2f} eV "
      f"= {(gaps[3]-gaps[2])/J:.2f} J")
print(f"d2 gap in joules = {gaps[2]*const.e:.3e} J")
print(f"d3 gap in joules = {gaps[3]*const.e:.3e} J")
print(f"Input tetragonal splitting = {split_tet:.2f} eV (xy lowered)")
print(f"Input spin-orbit constant = {zeta:.2f} eV")
print(f"Input cubic t2g-eg splitting = {cubic:.2f} eV")
for N in gaps:
    print(f"d{N} gap with tetragonal splitting = {gaps_tet[N]:.3f} eV")
    print(f"d{N} gap with spin-orbit coupling = {gaps_soc[N]:.3f} eV")
    print(f"d{N} gap with eg orbitals = {gaps_eg[N]:.3f} eV")
print(f"d4 low-spin crossover: cubic splitting = {crossover:.3f} eV "
      f"= {crossover/J:.2f} J")
print(f"Example cubic splitting / J = {cubic/J:.2f}")
print(f"Rough 3d inputs: cubic = {cubic_3d:.2f} eV, J = {J_3d:.2f} eV, "
      f"ratio = {cubic_3d/J_3d:.2f}")
print(f"Input bandwidth = {width:.2f} eV")
print(f"Bandwidth / gap: d2 = {width/gaps[2]:.2f}, d3 = {width/gaps[3]:.2f}")
print(f"Input site spacing = {spacing_nm:.2f} nm, permittivity = {eps_r:.0f}")
print(f"Neighbour electron-hole attraction = {attraction:.3f} eV")
print(f"Thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print(f"Field giving the d4 gap over one spacing = "
      f"{10*gaps[4]/spacing_nm:.1f} MV/cm")
print(f"Film: {voltage:.1f} V over {film_nm:.0f} nm, field = "
      f"{10*voltage/film_nm:.2f} MV/cm")
print(f"Energy drop per spacing in film = "
      f"{1000*voltage*spacing_nm/film_nm:.2f} meV")
print("all tests passed")
```

Printed output:

```
Input U = 2.50 eV, J = 0.40 eV, U' = 1.70 eV
Ground energy E(0) = 0.00 eV
Ground energy E(1) = 0.00 eV
Ground energy E(2) = 1.30 eV
Ground energy E(3) = 3.90 eV
Ground energy E(4) = 9.80 eV
Ground energy E(5) = 17.00 eV
Ground energy E(6) = 25.50 eV
d2 multiplet energies = 1.30, 2.10, 3.30 eV
d3 multiplet energies = 3.90, 5.10, 5.90 eV
d2: minus removal cost E(N)-E(N-1) = 1.30 eV, addition E(N+1)-E(N) = 2.60 eV
d2: atomic charge gap = 1.30 eV
d3: minus removal cost E(N)-E(N-1) = 2.60 eV, addition E(N+1)-E(N) = 5.90 eV
d3: atomic charge gap = 3.30 eV
d4: minus removal cost E(N)-E(N-1) = 5.90 eV, addition E(N+1)-E(N) = 7.20 eV
d4: atomic charge gap = 1.30 eV
Gap difference d3 - d2 = 2.00 eV = 5.00 J
d2 gap in joules = 2.083e-19 J
d3 gap in joules = 5.287e-19 J
Input tetragonal splitting = 0.30 eV (xy lowered)
Input spin-orbit constant = 0.10 eV
Input cubic t2g-eg splitting = 3.50 eV
d2 gap with tetragonal splitting = 1.300 eV
d2 gap with spin-orbit coupling = 1.357 eV
d2 gap with eg orbitals = 1.353 eV
d3 gap with tetragonal splitting = 3.000 eV
d3 gap with spin-orbit coupling = 3.145 eV
d3 gap with eg orbitals = 3.227 eV
d4 gap with tetragonal splitting = 1.600 eV
d4 gap with spin-orbit coupling = 1.414 eV
d4 gap with eg orbitals = 1.297 eV
d4 low-spin crossover: cubic splitting = 1.421 eV = 3.55 J
Example cubic splitting / J = 8.75
Rough 3d inputs: cubic = 2.00 eV, J = 0.65 eV, ratio = 3.08
Input bandwidth = 2.00 eV
Bandwidth / gap: d2 = 1.54, d3 = 0.61
Input site spacing = 0.39 nm, permittivity = 10
Neighbour electron-hole attraction = 0.369 eV
Thermal energy at 300 K = 0.0259 eV
Field giving the d4 gap over one spacing = 33.3 MV/cm
Film: 1.0 V over 100 nm, field = 0.10 MV/cm
Energy drop per spacing in film = 3.90 meV
all tests passed
```
